# Intersubband gain and threshold current of a quantum cascade laser

In each period of a cascade laser an electron enters subband 3, falls to subband 2, leaves for a lower level or the injector, and passes to the next period. The levels are separated by $E_{32}$. The period has length $L_p$, and the sheet densities per period are $n_3$ and $n_2$. Light of vacuum wavelength $\lambda$ travels along the layers, in a medium of refractive index $n_r$, with its electric field along the growth direction $z$. The dipole length is $z_{32}=|\langle3|z|2\rangle|$. SI units are used in the derivation, with $e>0$ and electron charge $-e$.

An in-plane field would not drive this transition in a one-band model with the same effective mass in wells and barriers: the envelopes of different subbands are orthogonal and do not depend on the in-plane wavevector, so the matrix element of an in-plane coordinate vanishes. Different masses in the two materials allow a weak coupling at nonzero in-plane wavevector, which is neglected here.

## (a) The driven coherence

**Question.** The field is $F(t)=F_0\cos\omega t$. The coherence $\rho_{32}$ decays at rate $\gamma/\hbar$, with $\gamma$ an energy. Find $\rho_{32}$ to first order in $F_0$.

**Solution.** The force on the electron is $-eF$, so its potential energy is $+ezF$. Choose the phases of the states so that $\langle3|z|2\rangle=z_{32}$ is real and positive, and write $V=ez_{32}F_0$. The 32 element of $i\hbar\dot\rho=[H,\rho]$, with decay added, is

$$i\hbar\dot\rho_{32}=(E_{32}-i\gamma)\rho_{32}+V\cos\omega t\,(\rho_{22}-\rho_{33}).$$

The diagonal elements of $z$ would multiply $\rho_{32}$, which is itself of first order, so they enter at second order and are dropped. For the same reason the population difference $D=\rho_{33}-\rho_{22}$ is constant here.

Split the cosine into two exponentials and try $\rho_{32}=Ae^{-i\omega t}+Be^{i\omega t}$. Matching each exponential gives

$$(\hbar\omega-E_{32}+i\gamma)A=-\tfrac12VD,\qquad(-\hbar\omega-E_{32}+i\gamma)B=-\tfrac12VD.$$

Near resonance the denominator of $A$ is small and that of $B$ is about $2E_{32}$. For $\gamma\ll E_{32}$ we keep $A$. With $\delta=\hbar\omega-E_{32}$,

$$\rho_{32}\simeq-\frac{VD}{2}\,\frac{e^{-i\omega t}}{\delta+i\gamma}.$$

## (b) The gain and its peak

**Question.** Find the gain coefficient $g$, defined by $dI/dx=gI$, and its value at line centre in terms of the full width at half maximum $W$. Does the true maximum lie at line centre?

**Solution.** The oscillating dipole of one electron is $p=-ez_{32}(\rho_{32}+\rho_{23})=-2ez_{32}\,\mathrm{Re}\,\rho_{32}$. Since $1/(\delta+i\gamma)=(\delta-i\gamma)/(\delta^2+\gamma^2)$,

$$p=ez_{32}VD\,\frac{\delta\cos\omega t-\gamma\sin\omega t}{\delta^2+\gamma^2}.$$

The field does work on the electron at the rate $F\dot p$. The first term of $\dot p$ varies as $\sin\omega t$ and averages to zero against $\cos\omega t$. The second leaves

$$\langle F\dot p\rangle=-\frac{e^2z_{32}^2F_0^2\,\omega D}{2}\,\frac{\gamma}{\delta^2+\gamma^2}.$$

For $D>0$ this is negative: the electron gives energy to the field. Summed over the electrons in unit area, $D$ becomes $\Delta n=n_3-n_2$. The emitted power per volume is the power per area divided by $L_p$, and this equals $dI/dx$. Dividing by $I=\tfrac12n_rc\varepsilon_0F_0^2$ gives

$$g(\omega)=\frac{e^2z_{32}^2\,\omega\,\Delta n}{n_rc\varepsilon_0L_p}\,\frac{\gamma}{\delta^2+\gamma^2}.$$

The Lorentzian falls to half its height at $\delta=\pm\gamma$, so $W=2\gamma$. At $\delta=0$ its value is $1/\gamma=2/W$. With $\omega/c=2\pi/\lambda$,

$$\boxed{g_p=\frac{4\pi e^2z_{32}^2\,\Delta n}{\varepsilon_0n_r\lambda L_pW}}$$

The prefactor $\omega$ moves the true maximum slightly. Put $x=\hbar\omega$ and maximize $x/[(x-E_{32})^2+\gamma^2]$. The derivative vanishes when $(x-E_{32})^2+\gamma^2=2x(x-E_{32})$, that is, when $x^2=E_{32}^2+\gamma^2$. In this resonant formula the gain there exceeds $g_p$ by the factor $(x+E_{32})/(2E_{32})\simeq1+\gamma^2/(4E_{32}^2)$. For $E_{32}=135$ meV and $W=15$ meV the shift is 0.208 meV and the factor is 1.0008, so line centre may be called the peak.

The dropped term $B$ absorbs energy. Repeating the work calculation with it lowers the gain by the fraction $(\delta^2+\gamma^2)/[(\hbar\omega+E_{32})^2+\gamma^2]$. This is 0.08%, 0.15% and 0.43% at $\delta=0$, $+7.5$ and $-15$ meV. At $x^2=E_{32}^2+\gamma^2$ the numerator is $2x(x-E_{32})$ and the denominator $2x(x+E_{32})$, so the gain is multiplied by $1-(x-E_{32})/(x+E_{32})=2E_{32}/(x+E_{32})$. This cancels the small excess over $g_p$ found above. A time integration of the density matrix with the full cosine field gave gains lower than the formula by 0.09%, 0.15% and 0.44%.

## (c) The inversion carried by a current

**Question.** Level 3 decays to level 2 in time $\tau_{32}$ and to lower levels in time $\tau_{31}$. Level 2 empties in time $\tau_2$. All current enters level 3, and nothing returns thermally to level 2. Find $\Delta n$ below threshold.

**Solution.** The periods are in series, so each receives $J/e$ electrons per area and time. Let $\tau_{32}$ include every 3-to-2 process except stimulated emission, which is negligible below threshold. Then

$$\dot n_3=\frac Je-\frac{n_3}{\tau_3},\qquad\dot n_2=\frac{n_3}{\tau_{32}}-\frac{n_2}{\tau_2},\qquad\frac1{\tau_3}=\frac1{\tau_{32}}+\frac1{\tau_{31}}.$$

In the steady state $n_3=J\tau_3/e$ and $n_2=n_3\tau_2/\tau_{32}$. Subtracting,

$$\Delta n=\frac{J\tau_{\rm eff}}e,\qquad\tau_{\rm eff}=\tau_3\left(1-\frac{\tau_2}{\tau_{32}}\right).$$

The effective lifetime is the upper-state lifetime reduced by the filling of level 2. It tends to $\tau_3$ when level 2 empties very fast, and it vanishes at $\tau_2=\tau_{32}$. For larger $\tau_2$ no current inverts this model. For instance, $\tau_{32}=2.4$ ps, $\tau_{31}=1.6$ ps and $\tau_2=3.0$ ps at 5 kA/cm² give $n_3=3.0$ and $n_2=3.7$, in units of $10^{10}$ cm⁻².

## (d) The threshold current density

**Question.** The waveguide loss is $\alpha_w$, the cavity length $L$, and the reflectivity of each facet $R$. The mode gains $\Gamma g$ when the material gains $g$. Find $J_{\rm th}$ and its dependence on $z_{32}$ and $\tau_{\rm eff}$.

**Solution.** At threshold the intensity repeats after a round trip:

$$R^2e^{2(\Gamma g_p-\alpha_w)L}=1\quad\Rightarrow\quad\Gamma g_p=\alpha_w+\alpha_m,\qquad\alpha_m=-\frac{\ln R}L.$$

Inserting $g_p$ gives the required inversion,

$$\Delta n_{\rm th}=\frac{\varepsilon_0n_r\lambda L_pW(\alpha_w+\alpha_m)}{4\pi e^2\Gamma z_{32}^2},$$

and $J_{\rm th}=e\,\Delta n_{\rm th}/\tau_{\rm eff}$ gives

$$\boxed{J_{\rm th}=\frac{\varepsilon_0n_r\lambda L_pW(\alpha_w+\alpha_m)}{4\pi e\,\Gamma\,z_{32}^2\,\tau_{\rm eff}}}$$

Thus $J_{\rm th}\propto1/(z_{32}^2\tau_{\rm eff})$ when $\lambda$, $W$, $L_p$, $n_r$, $\Gamma$ and the losses are held fixed. One factor has an optical origin: a longer dipole gives more gain per inverted electron. The other is electrical: a longer effective lifetime stores more inversion per unit current. Changing the wells can alter both, and the linewidth too, so a larger dipole alone does not guarantee a lower threshold.

## (e) A worked case near 9 µm

**Question.** Evaluate the threshold for $E_{32}=135$ meV, $W=15$ meV, $z_{32}=2.0$ nm, $L_p=60$ nm, $n_r=3.2$, $\Gamma=0.6$, $\alpha_w=10$ cm⁻¹, $L=3$ mm, $\tau_{32}=2.4$ ps, $\tau_{31}=1.6$ ps and $\tau_2=0.3$ ps. Then compare three designs.

**Solution.** The wavelength is $hc/E_{32}=9.184$ µm. The lifetimes are

$$\tau_3=\frac{2.4\times1.6}{2.4+1.6}=0.960\ \text{ps},\qquad\tau_{\rm eff}=0.960\left(1-\frac{0.3}{2.4}\right)=0.840\ \text{ps}.$$

The normal-incidence reflectivity is $R=(2.2/4.2)^2=0.2744$, so $\alpha_m=-\ln(0.2744)/(0.3\ \text{cm})=4.31$ cm⁻¹. The material gain needed is $14.31/0.6=23.85$ cm⁻¹.

One factor $e$ in $g_p$ cancels when $W$ is entered in eV. In SI units,

$$\frac{g_p}{\Delta n}=\frac{4\pi(1.602\times10^{-19})(2.0\times10^{-9})^2}{(8.854\times10^{-12})(3.2)(9.184\times10^{-6})(60\times10^{-9})(0.015)}=3.44\times10^{-11}\ \text{m}.$$

This is 34.39 cm⁻¹ for each $10^{10}$ cm⁻² of inversion. Hence $\Delta n_{\rm th}=(23.85/34.39)\times10^{10}=6.94\times10^9$ cm⁻², and

$$J_{\rm th}=\frac{(1.602\times10^{-19})(6.936\times10^9)}{0.840\times10^{-12}}\ \text{A/cm}^2=1.32\ \text{kA/cm}^2=1.32\times10^7\ \text{A/m}^2.$$

As a numerical test, the gain from the time integration in (b) was put into rate equations that include the light. The light output at 5 and 7 kA/cm² was extrapolated to zero. Optical and cavity parameters were held fixed between designs.

| $z_{32}$ (nm) | $\tau_{32},\tau_{31},\tau_2$ (ps) | $\tau_{\rm eff}$ (ps) | $J_{\rm th}$ (kA/cm²) | $J_{\rm th}z_{32}^2\tau_{\rm eff}$ |
|---|---|---|---|---|
| 2.0 | 2.4, 1.6, 0.3 | 0.840 | 1.324 | 4.449 |
| 1.5 | 4.0, 2.0, 0.3 | 1.233 | 1.603 | 4.449 |
| 2.5 | 1.5, 1.5, 0.5 | 0.500 | 1.424 | 4.449 |

The last column is in kA/cm² nm² ps. If $\tau_3$ replaces $\tau_{\rm eff}$, the products become 5.08, 4.81 and 6.67, so the emptying of level 2 cannot be left out. The third design has the longest dipole but not the lowest threshold, because its effective lifetime is short.

## (f) Backfilling and imperfect injection

**Question.** Let thermal electrons from the next injector maintain a density $n_b$ in level 2 at zero current. Let a fraction $\eta$ of the current enter level 3 and the rest level 2. How does the threshold change?

**Solution.** Level 2 now relaxes towards $n_b$, not towards zero:

$$\dot n_2=\frac{n_3}{\tau_{32}}+(1-\eta)\frac Je-\frac{n_2-n_b}{\tau_2},\qquad n_3=\frac{\eta J\tau_3}e.$$

Setting $\dot n_2=0$ gives $n_2=n_b+\tau_2n_3/\tau_{32}+(1-\eta)J\tau_2/e$. Therefore

$$\Delta n=\frac Je\left[\eta\tau_{\rm eff}-(1-\eta)\tau_2\right]-n_b,\qquad J_{\rm th}=\frac{e(\Delta n_{\rm th}+n_b)}{\eta\tau_{\rm eff}-(1-\eta)\tau_2}.$$

The bracket must be positive. For $\eta=1$,

$$J_{\rm th}z_{32}^2\tau_{\rm eff}=e\,(\Delta n_{\rm th}z_{32}^2+n_bz_{32}^2).$$

The first term is constant under the conditions of (d); the second grows with $z_{32}^2$. When $n_b\gg\Delta n_{\rm th}$, the threshold tends to $en_b/\tau_{\rm eff}$ and no longer depends on the dipole.

Treat the injector as one subband of density $n_s=10^{11}$ cm⁻², lying $\Delta_i=150$ meV below level 2 and having the same in-plane mass. For a nondegenerate gas $n_b=n_se^{-\Delta_i/k_BT}$.

- At an electron temperature of 300 K, $n_b=0.30\times10^9$ cm⁻² and $J_{\rm th}=1.38$ kA/cm², a rise of 4%.
- At 500 K, $n_b=3.08\times10^9$ cm⁻² and $J_{\rm th}=1.91$ kA/cm², a rise of 44%. The products for the three designs are then 6.42, 5.56 and 7.53, and the inverse law fails.
- Without backfilling, $\eta=0.9$ changes the denominator from 0.840 to $0.9(0.840)-0.1(0.3)=0.726$ ps, giving 1.53 kA/cm².

Fermi statistics in the injector multiply $n_b$ at 300 K by 1.107, for an in-plane mass of $0.046\,m_e$. This adds about 0.5% to the threshold. At 500 K the factor is 1.061, but backfilling is stronger, and the threshold rises by about 1.9%.

## (g) How far to trust the simple threshold

**Question.** Estimate the other main corrections for a real mid-infrared device, and find the current that its doping can supply.

**Solution.** The parameters in (e) are rough typical values for a GaInAs/AlInAs laser on InP near 9 µm at room temperature. A threshold of order one to a few kA/cm² is the right rough size for such devices. Their electrons are hotter than the lattice, so the neglect of backfilling is a weak point. Three further corrections, each taken alone against 1.32 kA/cm², are as follows.

**Thermal escape.** Suppose electrons leave level 3 over a 200 meV barrier at 500 K, with an attempt time of 0.2 ps. The escape time is $\tau_{\rm esc}=0.2\,e^{200/43.1}=20.7$ ps. It adds $1/\tau_{\rm esc}$ to $1/\tau_3$, so the threshold is multiplied by $1+\tau_3/\tau_{\rm esc}$ and becomes 1.38 kA/cm².

**A warmer lattice.** If all lifetimes are set by emission of 34 meV phonons, the rates vary as $1+N$, with $N$ the Bose occupation. From 300 to 350 K they rise by the factor 1.082. The ratio $\tau_2/\tau_{32}$ is unchanged, and the threshold becomes 1.43 kA/cm². Phonon absorption also scatters electrons out of level 3. If all rates instead vary as $1+2N$, counting absorption and emission with equal weight, the factor is 1.129 and the threshold 1.49 kA/cm².

**Nonparabolicity.** Let the in-plane masses be $m_3=0.052\,m_e$ and $m_2=0.046\,m_e$. An electron with kinetic energy $K$ in level 3 has $Km_3/m_2$ at the same wavevector in level 2, so its transition energy is lower by $K(m_3/m_2-1)$. At 500 K the mean shift is 5.62 meV, comparable with the half width of 7.5 meV. Averaging the Lorentzian over a thermal distribution, taken to be the same in both subbands, multiplies the peak gain by 0.805. The threshold becomes 1.64 kA/cm². This holds the prefactor $\omega$ of the gain at line centre. Since the peak moves down by more than 3 meV, including that factor lowers the gain by about 2.6% more and gives 1.69 kA/cm². These masses are assumed, and the result is sensitive to them. A two-band model of a single GaInAs/AlInAs well with levels 135 meV apart gives a mass ratio of 1.24 to 1.28 rather than 1.13. The peak gain factor is then 0.63 to 0.66 and the threshold 2.0 to 2.1 kA/cm², with $\omega$ held at line centre. The correction also treats $W$ as the homogeneous width; a measured linewidth already contains this broadening.

Together with 500 K backfilling and $\eta=0.9$, these corrections give 2.92 kA/cm², which is 2.2 times the simple result. This total holds the prefactor $\omega$ at line centre; including its change would add about 2%. The estimate keeps the homogeneous linewidth, losses and overlap fixed, and it depends on the assumed electron temperature, barrier and masses; a mass ratio of 1.24 to 1.28 would give 3.4 to 3.5 kA/cm². It also leaves all $n_s$ electrons in the injector when computing the backfilling; sharing them with levels 2 and 3 would lower the combined threshold by about 5%.

**Supply of current.** Let the injector and level 3 be aligned, with a splitting $2\hbar\Omega=8$ meV and a coherence time $T_\perp=0.1$ ps. In the steady state the imaginary part of their coherence has magnitude $\Omega T_\perp(n_i-n_3)$, where $n_i$ is the injector density. The flow is $2\Omega$ times this, so the tunnelling rate is $R_t=2\Omega^2T_\perp=7.39$ ps⁻¹. Neglecting electrons elsewhere, $n_i+n_3=n_s$, and

$$R_t(n_s-2n_3)=\frac{n_3}{\tau_3}\quad\Rightarrow\quad n_3=\frac{n_sR_t}{2R_t+1/\tau_3}=0.467\,n_s.$$

Without stimulated emission the current ceiling is $en_3/\tau_3=7.80$ kA/cm², or about 7.4 kA/cm² if the electrons in level 2 are counted. Both values are above the corrected threshold, but both assume that an electron leaving the active levels is back in the injector state at once. A transit time $\tau_{\rm tr}$ through the lower levels and the injector stores a further $J\tau_{\rm tr}/e$ electrons. The ceiling then falls to 3.8 kA/cm² at $\tau_{\rm tr}=2$ ps and reaches 2.92 kA/cm² at about 3.3 ps, so the supply suffices only if the transit is faster than that. Once the device lases, stimulated emission empties level 3 faster and the ceiling is higher. At alignment, the applied field is the voltage drop per period over its length, $(0.135+0.150)\ \text{V}/60\ \text{nm}=0.0475$ MV/cm. This is well below a breakdown field of roughly 0.2 MV/cm for GaInAs. A threshold current below the ceiling flows at a lower bias, before full alignment. The spacing $\Delta_i$ may then be less than 150 meV, which would increase the backfilling; the estimates above keep it fixed. With these parameters, then, hot electrons and imperfect injection raise the threshold, breakdown does not prevent lasing, and the supply of current suffices provided the transit through the injector takes less than about 3 ps. The numerical output below lists the parameters and the main results.

## Values computed for the example and the checks

```
transition energy 135 meV, full width 15 meV
wavelength 9.184 um, index 3.2
period 60 nm, overlap 0.6, dipole 2.0 nm
tau32 2.4 ps, tau31 1.6 ps, tau2 0.3 ps
tau3 0.960 ps, tau_eff 0.840 ps
cavity 3 mm, facet reflectivity 0.2744
waveguide loss 10.0 /cm, mirror 4.31 /cm
total loss 14.31 /cm
material gain at threshold 23.85 /cm
gain per inversion 34.388 /cm per 1e10 cm^-2
threshold inversion 6.936 1e9 cm^-2
n3 7.927, n2 0.991 1e9 cm^-2 at threshold
material gain per current 18.03 cm/kA
J_th formula 1.3229 kA/cm^2 = 1.323e+07 A/m^2
J_th simulated 1.3241 kA/cm^2
gain, simulated/formula - 1, at detuning 0, +7.5, -15 meV: -9.03e-04 -1.53e-03 -4.35e-03
true gain maximum shifted by 0.208 meV, height ratio 1.00077
design z 2.0 nm, tau32 2.4, tau31 1.6, tau2 0.3 ps:
  tau_eff 0.840 ps, J_th 1.3241 kA/cm^2
  J z^2 tau_eff 4.4491, J z^2 tau3 5.0847, first with 500 K backfill 6.4208 kA/cm^2 nm^2 ps
design z 1.5 nm, tau32 4.0, tau31 2.0, tau2 0.3 ps:
  tau_eff 1.233 ps, J_th 1.6032 kA/cm^2
  J z^2 tau_eff 4.4488, J z^2 tau3 4.8095, first with 500 K backfill 5.5579 kA/cm^2 nm^2 ps
design z 2.5 nm, tau32 1.5, tau31 1.5, tau2 0.5 ps:
  tau_eff 0.500 ps, J_th 1.4238 kA/cm^2
  J z^2 tau_eff 4.4494, J z^2 tau3 6.6741, first with 500 K backfill 7.5302 kA/cm^2 nm^2 ps
stimulated rate at 0.97 J_th 4.9e-09, at 1.03 J_th 0.0263 /ps
tau2 = 3.0 ps, 5 kA/cm^2: n3 29.96, n2 37.45 1e9 cm^-2
doping 1.0 1e11 cm^-2, injector spacing 150 meV
backfill 300 K 0.302, 500 K 3.077 1e9 cm^-2
J_th with backfill: 300 K 1.381, 500 K 1.910 kA/cm^2
degeneracy multiplies 300 K backfill by 1.107
J_th with injection efficiency 0.9: 1.531 kA/cm^2
escape: attempt 0.2 ps, barrier 200 meV, 500 K: time 20.7 ps
J_th with escape 1.384 kA/cm^2
phonon 34 meV, rate factor 300 to 350 K 1.082
J_th with 350 K lifetimes 1.431 kA/cm^2
in-plane masses 0.046, 0.052 m_e; energy slip 5.62 meV
peak gain factor 0.805, J_th 1.644 kA/cm^2 (500 K)
J_th all effects 2.917 kA/cm^2, ratio to simple 2.20
tunnel splitting 8 meV, coherence time 0.1 ps
tunnel rate 7.39 /ps, share in level 3 0.467
current ceiling 7.80 kA/cm^2
operating field 0.0475 MV/cm
```
